# Partial-wave convergence of the second-order ground-state energy of helium-like ions: a program that tests the result

```python
"""Schwartz's law: partial-wave increments of the second-order 1/Z energy,
E_l = Eh[-(45/256) n^-4 + (225/1024) n^-6 + O(n^-8)], n = l + 1/2.
Tests: commutator identity (symbolic, SI), Legendre projections, A, B, D by raw
quadrature, sum rule, Watson coefficients, direct variational solution of the
first-order equation for each l, and total E2 in Hylleraas coordinates.
Numerical parts use length a = a0/Z; all second-order energies are then in Eh."""
import numpy as np, sympy as sp, mpmath as mp
from math import factorial
from functools import lru_cache
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import (eval_legendre, eval_jacobi, eval_genlaguerre,
                           roots_genlaguerre, zeta)

kC = sc.e**2/(4*np.pi*sc.epsilon_0)
a0 = sc.hbar**2/(sc.m_e*kC)
Eh = kC/a0
assert abs(a0/sc.physical_constants['Bohr radius'][0] - 1) < 1e-8
assert abs(Eh/sc.physical_constants['Hartree energy'][0] - 1) < 1e-8
Zion = 11
c4, c6 = -45/256, 225/1024

# 1. (H0-E0)(r12/2a0)Phi = (-V+U)Phi by Cartesian differentiation, SI constants
X = sp.symbols('x1 y1 z1 x2 y2 z2', real=True)
hb, m, k, Z = sp.symbols('hb m k Z', positive=True)
b0 = hb**2/(m*k)
r1 = sp.sqrt(sum(c**2 for c in X[:3])); r2 = sp.sqrt(sum(c**2 for c in X[3:]))
r12 = sp.sqrt(sum((X[i] - X[i+3])**2 for i in range(3)))
Phi = sp.exp(-Z*(r1 + r2)/b0); f = r12/(2*b0)*Phi
lhs = (-hb**2/(2*m)*sum(sp.diff(f, c, 2) for c in X)
       - Z*k*(1/r1 + 1/r2)*f + Z**2*k/b0*f)/Phi
lhs_num = sp.lambdify(X + (hb, m, k, Z), lhs, 'numpy')
rng = np.random.default_rng(1)
for _ in range(5):
    p = rng.normal(size=6)*a0/Zion
    R1, R2, R12 = map(np.linalg.norm, (p[:3], p[3:], p[:3] - p[3:]))
    U = Zion*Eh/2*(R1 + R2)*(1 - p[:3] @ p[3:]/(R1*R2))/R12
    assert abs(lhs_num(*p, sc.hbar, sc.m_e, kC, Zion) - (U - kC/R12)) < 1e-10*Zion*Eh

# 2. partial waves (r_> = 1) against numerical Legendre projection
def Q(n, s): return (n*n - 0.5)*2*np.sinh(s/2)**2 + 0.5 + 0.5*n*np.sinh(s)
def R_l(l, t): return t**(l+2)/(2*l+3) - t**l/(2*l-1)
def U_l(l, t):
    n = l + 0.5
    return -0.5*(1 + t)*t**l*Q(n, -np.log(t))/(n*n - 1)
xg, wg = np.polynomial.legendre.leggauss(200)
for t in (0.2, 0.5, 0.8):
    u = np.sqrt(1 + t*t - 2*t*xg)
    for l in range(7):
        n = l + 0.5; s = -np.log(t)
        proj = lambda F: n*np.sum(wg*F*eval_legendre(l, xg))
        assert abs(proj(1/u) - t**l) < 1e-12
        assert abs(proj(u) - R_l(l, t)) < 1e-12
        assert abs(proj(u) + t**(l+1)*(n*np.sinh(s) + np.cosh(s))/(n*n - 1)) < 1e-12
        assert abs(proj((1 + t)*(1 - xg)/(2*u)) - U_l(l, t)) < 1e-12

# 3. one-dimensional forms of A, B, D against raw radial quadrature
def laplace(F, n):
    g = lambda u: np.exp(-2*u)*F(u/n)/np.cosh(u/n/2)**6
    return quad(g, 0, 40, epsabs=0, epsrel=1e-12, limit=200)[0]/n
def ABD(l):
    n = l + 0.5; W = lambda s: n*np.sinh(s) + np.cosh(s)
    A = -15/(64*n*(n*n - 1))*laplace(W, n)
    B = 45/(128*n*(n*n - 1)**2)*laplace(lambda s: W(s)*Q(n, s), n)
    D = 315/(256*n*(n*n - 1.25)*(n*n - 1)**2)*laplace(lambda s: Q(n, s)**2/np.cosh(s), n)
    return A, B, D
tq, wt = (xg + 1)/2, wg/2
rb = (20*(xg + 1))[:, None]; tt = tq[None, :]; rs = rb*tt
wgt = 32*np.outer(20*wg, wt)*rb*rb**2*rs**2*np.exp(-2*(rb + rs))
assert abs(wgt.sum() - 1) < 1e-11
def avg(F, l): return np.sum(wgt*F)/(2*l + 1)
for l in (1, 2, 4, 9):
    A, B, D = ABD(l); g = 0.5*rb*R_l(l, tt)
    gs = 0.5*((l+2)*tt**(l+1)/(2*l+3) - l*tt**(l-1)/(2*l-1))
    gb = 0.5*(-(l+1)*tt**(l+2)/(2*l+3) + (l-1)*tt**l/(2*l-1))
    kin = avg(0.5*(gs**2 + gb**2 + l*(l+1)*(1/rs**2 + 1/rb**2)*g**2), l)
    assert abs(avg(g*tt**l/rb, l)/A - 1) < 1e-9
    assert abs(avg(g*U_l(l, tt), l)/B - 1) < 1e-9
    assert abs(kin/(B - A) - 1) < 1e-9
    Draw = avg(2*U_l(l, tt)**2/((l*(l+1) - 1)*(1/rs**2 + 1/rb**2)), l)
    assert abs(Draw/D - 1) < 1e-9
A0 = avg(0.5*R_l(0, tt) + 0*rb, 0)
sumA = A0 + sum(ABD(l)[0] for l in range(1, 61)) + c4*(zeta(4, 61.5) + 5/8*zeta(6, 61.5))
assert abs(sumA - 0.5) < 1e-10

# 4. Watson's lemma, symbolically
s_, e_ = sp.symbols('s e', positive=True); n_ = 1/e_; K = 8
def taylor(F): return sum(sp.diff(F, s_, j).subs(s_, 0)*s_**j/factorial(j) for j in range(K+1))
sh, ch = taylor(sp.sinh(s_)), taylor(sp.cosh(s_))
se6, se = taylor(sp.cosh(s_/2)**-6), taylor(1/sp.cosh(s_))
def watson(pref, F):
    F = sp.expand(F)
    I = sum(F.coeff(s_, j)*factorial(j)*(e_/2)**(j+1) for j in range(K+1))
    return sp.expand(sp.series(sp.cancel(sp.together(pref*I)), e_, 0, 9).removeO())
Rt = sp.Rational
W_ = n_*sh + ch; Q_ = (n_**2 - Rt(1, 2))*(ch - 1) + Rt(1, 2) + n_*sh/2
As = watson(-Rt(15, 64)*e_**3/(1 - e_**2), W_*se6)
Bs = watson(Rt(45, 128)*e_**5/(1 - e_**2)**2, W_*Q_*se6)
Ds = watson(Rt(315, 256)*e_**7/((1 - Rt(5, 4)*e_**2)*(1 - e_**2)**2), Q_**2*se6*se)
assert [As.coeff(e_, j) for j in range(8)] == [0]*4 + [-Rt(45, 256), 0, -Rt(225, 2048), 0]
assert [Bs.coeff(e_, j) for j in range(8)] == [0]*6 + [Rt(675, 2048), 0]
assert [Ds.coeff(e_, j) for j in range(9)] == [0]*8 + [Rt(4095, 4096)]

# 5. direct minimum of the Hylleraas functional, psi_l = Phi g(sigma,t) P_l
xl, wl = roots_genlaguerre(40, 3)      # x = 2 sigma, sigma = r1 + r2
def E_direct(l, N):
    L = np.array([eval_genlaguerre(j, 3, xl) for j in range(N)])
    dL = np.array([0*xl] + [-2*eval_genlaguerre(j-1, 4, xl) for j in range(1, N)])
    ws = lambda p: wl*xl**(p - 3)/2**(p + 1)
    y = 2*tq - 1; be = 2*l
    P = np.array([eval_jacobi(i, 0, be, y) for i in range(N)])
    dP = np.array([0*y] + [(i+be+1)*eval_jacobi(i-1, 1, be+1, y) for i in range(1, N)])
    T = tq**l*P; dT = l*tq**(l - 1.0)*P + tq**l*dP
    w = wt*tq**2/(1 + tq)**6; wc = w*0.5*(1 + tq)**2*(1 + tq**2)
    M = np.kron((dL*ws(4)) @ L.T, (T*w*(1 - tq**2)) @ dT.T)
    Kin = (np.kron((dL*ws(5)) @ dL.T, (T*w) @ T.T) + 0.5*(M + M.T)
           + np.kron((L*ws(3)) @ L.T, (dT*wc) @ dT.T + l*(l+1)*(T*wc/tq**2) @ T.T))
    b = np.kron(L @ ws(4), T @ (w*(1 + tq)*tq**l))
    if l == 0:                          # subtract E1, drop the constant function
        b = (b - 0.625*np.kron(L @ ws(5), T @ w))[1:]; Kin = Kin[1:, 1:]
    d = 1/np.sqrt(np.diag(Kin)); b = b*d
    return -32/(2*l + 1)*b @ np.linalg.solve(Kin*np.outer(d, d), b)
Lmax = 36
E = np.array([E_direct(l, 24) for l in range(Lmax + 1)])
for l in (0, 1, 2, 10, 36):             # nested bases: converged and variational
    small = E_direct(l, 16)
    assert abs(small/E[l] - 1) < 1e-5 and E[l] <= small + 1e-8*abs(small)
for l in range(1, Lmax + 1):
    A, B, D = ABD(l)
    assert A + B - D < E[l] < A + B
nf = np.array([16, 24, 36]) + 0.5
fit = np.linalg.solve(np.vander(nf**-2.0, 3, increasing=True), E[[16, 24, 36]]*nf**4)
assert abs(fit[0] - c4) < 1e-5 and abs(fit[1] - c6) < 2e-3
tail = lambda L: c4*zeta(4, L + 1.5) + c6*zeta(6, L + 1.5)
E2 = E.sum() + tail(Lmax); E2_8 = E[:9].sum() + tail(8)
assert abs(E2 - E2_8) < 1e-7

# 6. total E2 in Hylleraas coordinates, g = s^a t^b u^c, a+b+c <= 8, b even
mp.mp.dps = 40
@lru_cache(None)
def I(p, q, r): return mp.mpf(factorial(p+q+r+2))/(2**(p+q+r+3)*(q+1)*(q+r+2))
def vol(p, q, r): return I(p+2, q, r+1) - I(p, q+2, r+1)
bas = [(a, b, c) for a in range(9) for b in range(0, 9, 2) for c in range(9) if 0 < a+b+c <= 8]
nb = len(bas); KH = mp.matrix(nb, nb); bH = mp.matrix(nb, 1)
for i, (a, b, c) in enumerate(bas):
    bH[i] = I(a+2, b, c) - I(a, b+2, c) - mp.mpf(5)/8*vol(a, b, c)
    for j, (d, e, h) in enumerate(bas[:i+1]):
        p, q, r = a+d, b+e, c+h; v = mp.mpf(0)
        if a*d: v += a*d*vol(p-2, q, r)
        if b*e: v += b*e*vol(p, q-2, r)
        if c*h: v += c*h*vol(p, q, r-2)
        if a*h + c*d: v += (a*h + c*d)*(I(p, q, r+1) - I(p, q+2, r-1))
        if b*h + c*e: v += (b*h + c*e)*(I(p+2, q, r-1) - I(p, q, r+1))
        KH[i, j] = v; KH[j, i] = v
E2H = float(-(bH.T*mp.lu_solve(KH, bH))[0]/vol(0, 0, 0))
assert abs(float((I(2, 0, 0) - I(0, 2, 0))/vol(0, 0, 0)) - 0.625) < 1e-14
assert abs(E2H - E2) < 2e-6

# worked example
eV = Eh/sc.e
print(f"k = e^2/(4 pi eps0) = {kC:.6e} J m")
print(f"a0 = {a0:.6e} m ; Eh = {Eh:.6e} J = {eV:.5f} eV")
print(f"Z = {Zion} (Na9+): a = a0/Z = {a0/Zion:.6e} m")
for name, v in (("E0 = -Z^2 Eh", -Zion**2), ("E1 = 5Z Eh/8", 0.625*Zion), ("E2", E2),
                ("E0+E1+E2", -Zion**2 + 0.625*Zion + E2)):
    print(f"{name} = {v:.7f} Eh = {v*Eh:.6e} J = {v*eV:.4f} eV")
print(f"(45/256) Eh = {-c4:.8f} Eh = {-c4*Eh:.6e} J = {-c4*eV:.5f} eV")
print(f"(225/1024) Eh = {c6:.8f} Eh = {c6*Eh:.6e} J = {c6*eV:.5f} eV")
print(f"A series: {As.coeff(e_,4)} n^-4 + ({As.coeff(e_,6)}) n^-6 Eh; B: {Bs.coeff(e_,6)} n^-6 Eh; D: {Ds.coeff(e_,8)} n^-8 Eh")
print(f"A_0 = {A0:.8f} Eh ; sum of all A_l = {sumA:.10f} Eh")
A, B, D = ABD(4)
for name, v in (("A", A), ("B", B), ("C = A+B-E", A+B-E[4]), ("D", D),
                ("A+B", A+B), ("A+B-D", A+B-D), ("E direct", E[4])):
    print(f"l=4: {name} = {v:.6e} Eh = {v*Eh:.5e} J")
print(f"E_0 (l=0) = {E[0]:.8f} Eh = {E[0]*Eh:.6e} J")
print("l   E_l/Eh        E_l/J        1-term/J     2-term/J     E_l/1-term  E_l/2-term")
for l in (1, 2, 3, 4, 6, 10, 20, 36):
    n = l + 0.5; o = c4/n**4; w2 = o + c6/n**6
    print(f"{l:<3d} {E[l]:.6e} {E[l]*Eh:.5e} {o*Eh:.5e} {w2*Eh:.5e} {E[l]/o:.6f} {E[l]/w2:.6f}")
A, B, D = ABD(36)
print(f"l=36: C n^8 = {(A+B-E[36])*36.5**8:.3f} Eh ; D n^8 = {D*36.5**8:.4f} Eh")
print(f"fit to l=16,24,36: c4 = {fit[0]:.6f} Eh, c6 = {fit[1]:.4f} Eh")
print(f"sum l<=8 = {E[:9].sum():.8f} Eh ; two-term tail = {tail(8):.8f} Eh ; total = {E2_8:.8f} Eh")
print(f"sum l<=36 = {E.sum():.8f} Eh ; two-term tail = {tail(36):.4e} Eh ; total = {E2:.8f} Eh")
print(f"Hylleraas E2 ({nb} terms) = {E2H:.8f} Eh")
for L in (4, 8, 10, 11):
    true = E2 - E[:L+1].sum(); est = -15/256/(L + 1)**3
    print(f"L={L}: omitted = {true*Eh:.4e} J = {true*eV*1e3:.4f} meV ; -(15/256)(L+1)^-3 Eh = {est*eV*1e3:.4f} meV")
Lneed = next(L for L in range(Lmax) if abs(E2 - E[:L+1].sum())*eV < 1e-3)
print(f"smallest L with omitted energy below 1 meV ({1e-3*sc.e:.4e} J): L = {Lneed}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
k = e^2/(4 pi eps0) = 2.307078e-28 J m
a0 = 5.291772e-11 m ; Eh = 4.359745e-18 J = 27.21139 eV
Z = 11 (Na9+): a = a0/Z = 4.810702e-12 m
E0 = -Z^2 Eh = -121.0000000 Eh = -5.275291e-16 J = -3292.5777 eV
E1 = 5Z Eh/8 = 6.8750000 Eh = 2.997324e-17 J = 187.0783 eV
E2 = -0.1576664 Eh = -6.873854e-19 J = -4.2903 eV
E0+E1+E2 = -114.2826664 Eh = -4.982433e-16 J = -3109.7898 eV
(45/256) Eh = 0.17578125 Eh = 7.663614e-19 J = 4.78325 eV
(225/1024) Eh = 0.21972656 Eh = 9.579517e-19 J = 5.97906 eV
A series: -45/256 n^-4 + (-225/2048) n^-6 Eh; B: 675/2048 n^-6 Eh; D: 4095/4096 n^-8 Eh
A_0 = 0.56250000 Eh ; sum of all A_l = 0.5000000000 Eh
l=4: A = -4.430525e-04 Eh = -1.93160e-21 J
l=4: B = 4.181268e-05 Eh = 1.82293e-22 J
l=4: C = A+B-E = 4.858487e-06 Eh = 2.11818e-23 J
l=4: D = 5.814426e-06 Eh = 2.53494e-23 J
l=4: A+B = -4.012398e-04 Eh = -1.74930e-21 J
l=4: A+B-D = -4.070542e-04 Eh = -1.77465e-21 J
l=4: E direct = -4.060983e-04 Eh = -1.77048e-21 J
E_0 (l=0) = -0.12533383 Eh = -5.464235e-19 J
l   E_l/Eh        E_l/J        1-term/J     2-term/J     E_l/1-term  E_l/2-term
1   -2.649516e-02 -1.15512e-19 -1.51380e-19 -6.72800e-20 0.763061 1.716887
2   -3.906134e-03 -1.70297e-20 -1.96189e-20 -1.56951e-20 0.868030 1.085037
3   -1.077729e-03 -4.69862e-21 -5.10695e-21 -4.58583e-21 0.920045 1.024596
4   -4.060983e-04 -1.77048e-21 -1.86889e-21 -1.75353e-21 0.947346 1.009671
6   -9.578919e-05 -4.17616e-22 -4.29319e-22 -4.16617e-22 0.972741 1.002398
10  -1.430292e-05 -6.23571e-23 -6.30487e-23 -6.23339e-23 0.989030 1.000372
20  -9.923728e-07 -4.32649e-24 -4.33928e-24 -4.32638e-24 0.997052 1.000026
36  -9.894516e-08 -4.31376e-25 -4.31780e-25 -4.31375e-25 0.999064 1.000003
l=36: C n^8 = 0.939 Eh ; D n^8 = 0.9988 Eh
fit to l=16,24,36: c4 = -0.175781 Eh, c6 = 0.2197 Eh
sum l<=8 = -0.15758726 Eh ; two-term tail = -0.00007915 Eh ; total = -0.15766641 Eh
sum l<=36 = -0.15766527 Eh ; two-term tail = -1.1557e-06 Eh ; total = -0.15766643 Eh
Hylleraas E2 (94 terms) = -0.15766505 Eh
L=4: omitted = -1.9509e-21 J = -12.1764 meV ; -(15/256)(L+1)^-3 Eh = -12.7553 meV
L=8: omitted = -3.4518e-22 J = -2.1544 meV ; -(15/256)(L+1)^-3 Eh = -2.1871 meV
L=10: omitted = -1.8999e-22 J = -1.1858 meV ; -(15/256)(L+1)^-3 Eh = -1.1979 meV
L=11: omitted = -1.4657e-22 J = -0.9148 meV ; -(15/256)(L+1)^-3 Eh = -0.9227 meV
smallest L with omitted energy below 1 meV (1.6022e-22 J): L = 11
ALL CHECKS PASSED
```
